# Quadratic Landauer current and the gauge failure of a fixed transmission, part 2

How does the current through a point contact depend on the bias $V$ to second order, given that it cannot depend on the zero of voltage? Voltages $V_L$ and $V_R$ raise the electron energies in the leads by $eV_L$ and $eV_R$, with $e>0$. The current $I$ is $e$ times the net electron flow from left to right:

$$I=\frac{2e}{h}\int T\,[f(E-eV_L)-f(E-eV_R)]\,dE .$$

Here $f(E)=1/(e^{E/k_BT_e}+1)$, $E$ is measured from the zero-bias Fermi level, and $\langle g\rangle=\int g(E)\,[-f'(E)]\,dE$.

A rigid barrier has $T(E)=T_0(E-eB)$, where $T_0$ is the zero-bias transmission and $B=\sum_k u_kV_k$. The shares $u_k$ of all leads and gates add to one. With $V_L=V$ and all other voltages zero, $B=uV$. The first derivation multiplied the expansions $T_0(E)-ueV\,T_0'(E)$ and $-eV f'(E)+\tfrac12(eV)^2f''(E)$, and integrated by parts to get

$$I=\frac{2e^2}{h}\langle T_0\rangle V+\frac{e^3}{h}\langle T_0'\rangle(1-2u)V^2+O(V^3).$$

The second derivation measures energy $x$ from the moving barrier, without expanding $f$:

$$I=\frac{2e}{h}\int_{e(V_R-B)}^{e(V_L-B)}\tau(x)\,dx ,$$

$$\tau(x)=\int T_0(x+y)\,[-f'(y)]\,dy .$$

For $B=uV$ the limits are $-ueV$ and $(1-u)eV$.

The example is a parabolic barrier,

$$T_0(E)=\frac{1}{1+e^{-\kappa(E-E_b)}},\qquad \kappa=\frac{2\pi}{\hbar\omega_x},$$

with $\hbar\omega_x=2.0$ meV, $E_b=0.2$ meV, $u=0.3$, $V=0.2$ mV and a temperature of 1 K ($k_BT_e=0.086$ meV). The band bottoms lie about 10 meV below the Fermi level, and $2e^2/h$ is 77.48 nA per mV. At the Fermi level $T_0'=0.713$ per meV. The linear current is 5.50 nA and the quadratic current 0.424 nA.

The three gauges $(V_L,V_R)$ are $(V,0)$, $(V/2,-V/2)$ and $(0,-V)$. Keeping $T(E)$ fixed in all three wrongly gives three different currents.

### The quadratic term and the next one

Expand the smoothed transmission about $x=0$:

$$\tau(x)=\tau(0)+\tau'(0)x+\tfrac12\tau''(0)x^2+\dots$$

Integration of the three terms between the limits gives

$$\int_{-ueV}^{(1-u)eV}dx=eV,$$

$$\int_{-ueV}^{(1-u)eV}x\,dx=\frac{(eV)^2}{2}\left[(1-u)^2-u^2\right]=\frac{(eV)^2}{2}(1-2u),$$

$$\int_{-ueV}^{(1-u)eV}\frac{x^2}{2}\,dx=\frac{(eV)^3}{6}\left[(1-u)^3+u^3\right]=\frac{(eV)^3}{6}(1-3u+3u^2).$$

In the second line the squares of $u$ cancel. In the third the cubes cancel, and the plus sign comes from subtracting the cube of a negative limit. For a smooth $T_0$, differentiation under the integral gives $\tau(0)=\langle T_0\rangle$, $\tau'(0)=\langle T_0'\rangle$ and $\tau''(0)=\langle T_0''\rangle$. Hence

$$I=\frac{2e^2}{h}\langle T_0\rangle V+\frac{e^3}{h}\langle T_0'\rangle(1-2u)V^2+\frac{e^4}{3h}\langle T_0''\rangle(1-3u+3u^2)V^3+\dots$$

The first two terms agree with the first derivation. At $u=1/2$ the window is symmetric about zero. Reversing $V$ then exchanges its limits, so the full current is odd in the bias and every even power is absent.

The small quantity is now visible. Two terms suffice when the distances $ueV$ and $(1-u)eV$ are small compared with the energy over which $\tau$ changes its slope. For the parabolic barrier this energy is of order $1/\kappa=0.32$ meV even at zero temperature, and the farther limit is 0.14 meV, a little under half of it. The ratio $eV/k_BT_e$ does not have to be small.

The error can also be bounded. With $p=T_0$, differentiating $T_0'=\kappa p(1-p)$ gives

$$T_0''=\kappa^2p(1-p)(1-2p).$$

Its extrema occur where $1-6p+6p^2=0$, at $p=\tfrac12\pm1/(2\sqrt3)$. There $p(1-p)=1/6$ and $|1-2p|=1/\sqrt3$, so $|T_0''|\leq\kappa^2/(6\sqrt3)=0.95$ per meV squared. Thermal averaging cannot raise this bound. By Taylor's theorem, the terms beyond the quadratic one contribute at most

$$77.48\times\frac{0.95}{6}\times0.37\times0.2^3=0.036\ \text{nA},$$

where $0.37=1-3u+3u^2$. The linear and quadratic terms add to 5.929 nA, and the full integral is 5.948 nA. The actual remainder of 0.019 nA is 0.3% of the full current. The cubic term alone is 0.022 nA; the higher terms are negative in sum.

With general voltages, integrating the linear part of $\tau$ gives the quadratic current

$$I_2=\frac{e^3}{h}\langle T_0'\rangle(V_L-V_R)(V_L+V_R-2B).$$

This shows what a gate does. Raise the right lead alone by $V$, so that $B=u_RV$. The product of brackets is $-(1-2u_R)V^2$. Without a gate, $u_R=1-u$, and the result is $(1-2u)V^2$, the same as for the left lead at $-V$. With a gate of share $u_g$, the two lead shares add to $1-u_g$, and the two ways of biasing differ. They are physically different, because the gate is held level with a different lead in each. For shares of 0.3, 0.5 and 0.2 for left lead, right lead and gate, raising the right lead alone gives no quadratic current. When the gate moves with the right lead, the same shares give 5.948 nA in each of the three gauges that began the text.

### When the barrier changes shape

A real bias tilts and bends the barrier. Let the transmission be any smooth function $T(E;V)$, with $T_1(E)=\partial T/\partial V$ at $V=0$. In the first derivation $-ueVT_0'$ is replaced by $VT_1$. Its product with $-eVf'$ integrates to $eV^2\langle T_1\rangle$, and the quadratic current becomes

$$I_2=\frac{e^3}{h}V^2\left[\langle T_0'\rangle+\frac{2}{e}\langle T_1\rangle\right].$$

If $\langle T_0'\rangle\neq0$, this keeps the form with $1-2u$, provided that $u$ is replaced by

$$u_{\rm eff}=-\frac{\langle T_1\rangle}{e\langle T_0'\rangle}.$$

If $\langle T_0'\rangle=0$, a rigid barrier gives no quadratic current, but a deformed one can still give $(2e^2/h)\langle T_1\rangle V^2$. A voltage-dependent share, $u(V)=u+u_1V$, changes the barrier shift only at order $V^2$ and the current only at order $V^3$.

Gauge invariance also constrains a deformable barrier. Tie the gates to the right lead and raise all energies together, so that $T(E+eW;V_L+W,V_R+W)=T(E;V_L,V_R)$. Differentiating with respect to $W$ at zero gives

$$e\frac{\partial T}{\partial E}+\frac{\partial T}{\partial V_L}+\frac{\partial T}{\partial V_R}=0 .$$

Dividing by $-eT_0'$ at one energy shows that the effective shares of the two leads still add to one.

The rigid shift was compared with a numerical solution of the one-dimensional Schrödinger equation. The barrier was $U_0/\cosh^2(x/a)$, with $U_0=10.2$ meV and $a=76.2$ nm, which gives the same curvature energy of 2.0 meV at the top. The left bias entered as $V$ times a profile falling from one to zero as a hyperbolic tangent and equal to 0.3 at the barrier top. The band bottoms moved with the leads. At zero temperature, a fall with a length scale of 100 nm gives $u_{\rm eff}=0.301$, close to the potential at the top. For 20 nm it is 0.341. This lowers $1-2u$ from 0.400 to 0.318 and the quadratic coefficient by 21%, at fixed $T_0'$.

Part of the reason follows from symmetry. The transmission probability is the same from either side, so for a symmetric barrier a small added potential and its mirror image change it equally. To first order the symmetric part of the profile counts, and this part is 0.3 at the centre and one half far away. A steep fall brings the value one half closer to the centre. In the limit of an abrupt fall at the centre the symmetric part is one half everywhere, and $u_{\rm eff}$ tends to one half. The approach need not be monotonic, because the sensitivity of $T$ to the local potential does not have one sign. For a gentle fall the profile $s(x)$ changes the curvature of the top, and the parabolic formula gives $u_{\rm eff}\approx u+(U_0-E)\,s''(0)\,a^2/4U_0$, with $E$ the Fermi energy above the band bottom. Here $s''(0)>0$, so $u_{\rm eff}$ rises when the Fermi level lies below the top, as in the example, and falls when it lies above. With the Fermi level 1.0 meV above the top, $u_{\rm eff}$ is 0.295 for 100 nm and 0.229 for 20 nm, farther from one half than 0.3, and it turns back towards one half only for still steeper falls. The reduction by 21% therefore belongs to this operating point.

At zero temperature and 0.2 mV, with the 100 nm profile, the even part of the Schrödinger current is 0.451 nA. The rigid parabolic model gives a quadratic current of 0.442 nA. The Schrödinger value is 2% larger. The slope $T_0'$ of the smooth barrier is 0.735 per meV instead of 0.713, which alone would add 3%; the slightly larger $u_{\rm eff}$ and the higher even powers of the bias take back about 1%.

### The model beside a real point contact

The parameters lie in the regime of a point contact in a GaAs/AlGaAs electron gas: an effective mass of 0.067 electron masses, a density of $2.8\times10^{11}$ cm$^{-2}$, subbands 4 meV apart and a temperature of 1 K. They are rough typical values, and $u=0.3$ is a choice, since the share depends on the gates and on the length over which the voltage falls. With the parabolic formula the next subband adds about $4\times10^{-5}$ nA, which is negligible here. A series resistance of 200 ohm in the left lead lowers the quadratic coefficient by 1.6%, and heating from 1 K to 2 K lowers the quadratic current from 0.424 to 0.384 nA. The model also assumes that electrons interact merely through a mean potential. Correlation and inelastic scattering can matter in real contacts, and their effect on the number is not estimated here. The example has a conductance of 0.36 times $2e^2/h$ at 1 K, below the first plateau, where real GaAs contacts show the 0.7 anomaly and a zero-bias anomaly in the differential conductance at biases of this size. These interaction effects lie outside the model, so the currents above illustrate the law and are not a prediction for such a device.

### What each derivation assumes

Both derivations use coherent transmission, equilibrium leads and the Landauer current. They differ in what they require of the barrier.

The first needs only the transmission at zero bias and its first-order response to the bias. It therefore survives tilting and bending of the barrier, with $u_{\rm eff}$ in place of $u$. In return it gives the coefficient at $V=0$ and no range of bias, and its integration by parts uses the derivative of $T_0$.

The second requires the barrier to move rigidly throughout the bias range, and its cubic term and error bound also require the shift to be proportional to the voltages. With these stronger assumptions it gives the current at finite bias, the cubic term and an error bound. It also makes gauge invariance visible at every order, although that property does not itself need a rigid barrier. It asks less of $T_0$. Written as $\tau(x)=\int T_0(z)[-f'(z-x)]\,dz$, the smoothed transmission can be differentiated at any temperature above zero even if $T_0$ jumps:

$$\tau'(0)=\int T_0(z)f''(z)\,dz .$$

For a transmission that steps from zero to one at $E_b$, this integral is $-f'(E_b)$. The quadratic current is then $(e^3/h)[-f'(E_b)](1-2u)V^2$, although $T_0'$ does not exist at the step. As the temperature falls, the range of bias in which this term suffices shrinks with the thermal width, because nothing else smooths the step.

The two also treat the zero of voltage differently. In the first, a set of shares that does not add to one leaves no trace in a calculation done in one gauge; it appears when the same device is described in another. In the second, the shares enter through the limits $V_L-B$ and $V_R-B$, and such a set is exposed at once, because the limits then move when all voltages are raised together. Shares that are wrong but add to one pass both tests, since gauge invariance fixes only their sum. The numerical output gives the currents for the three gauges side by side.

## Computed results

```
Barrier curvature energy: 2.0 meV
Barrier top above Fermi level: 0.2 meV
Temperature: 1.0 K
Thermal energy kT: 0.0862 meV
Barrier share u: 0.3
Bias V: 0.2 mV
Conductance quantum 2e^2/h: 77.481 uS
T0 at Fermi level, zero temperature: 0.3479
T0' at Fermi level, zero temperature: 0.7127 1/meV
Thermal mean of T0: 0.3552
Thermal mean of T0': 0.6842 1/meV
Linear conductance: 27.524 uS
Quadratic coefficient: 10.603 nA/mV^2
Linear current: 5.5048 nA
Quadratic current: 0.4241 nA
Cubic current: 0.0218 nA
Linear plus quadratic current: 5.9289 nA
Full current integral: 5.9477 nA
Same bias in three gauges (V_L, V_R), gate tied to right lead:
(V,0) fixed T, total current: 6.6108 nA
(V,0) fixed T, even part: 1.0488 nA
(V,0) covariant T, total current: 5.9477 nA
(V/2,-V/2) fixed T, total current: 5.5194 nA
(V/2,-V/2) fixed T, even part: 0.0000 nA
(V/2,-V/2) covariant T, total current: 5.9477 nA
(0,-V) fixed T, total current: 4.5132 nA
(0,-V) fixed T, even part: -1.0488 nA
(0,-V) covariant T, total current: 5.9477 nA
Sizes of neglected effects:
Lead Fermi energy: 10.0 meV
Effective mass / electron mass: 0.067
Lead electron density: 2.80 10^11 cm^-2
kT / lead Fermi energy: 0.0086
Barrier length parameter: 76.2 nm
T0' from Schroedinger equation: 0.7351 1/meV
Effective u, voltage drop scale 100 nm: 0.3008
Effective u, voltage drop scale 20 nm: 0.3413
Zero-temperature even current, Schroedinger: 0.4506 nA
Zero-temperature quadratic current, rigid: 0.4418 nA
Even part of full 1 K current: 0.4214 nA
Next subband spacing: 4.0 meV
Next subband current: 3.76e-05 nA
Series resistance: 200 ohm
Quadratic coefficient factor from series resistance: 0.9837
Quadratic current at twice the temperature: 0.3843 nA
```
